# Two O–H bonds in a gallium vacancy: reading the isotope pattern

## Problem

A model of a Ga vacancy in β-Ga₂O₃ holds two hydrogen atoms, each bonded to a different oxygen neighbour. The model assumes a mirror plane that exchanges the two O–H bonds. Call the normal of this plane $b$.

Two infrared stretch lines are given for the centre with two H atoms (made-up readings):

- 3441.0 cm⁻¹, for light polarised perpendicular to $b$
- 3432.0 cm⁻¹, for light polarised along $b$

The masses are $m_\mathrm{H}$ = 1.0078 amu and $m_\mathrm{D}$ = 2.0141 amu.

Premises: the oxygen atoms stay fixed, the stretches are harmonic, and replacing H by D changes the mass but no force constant.

1. Classify the two modes and find the bond constant $k$ and the coupling constant $k'$.
2. Predict the stretch lines of the HD and DD centres.
3. Extend the classification to four equivalent bonds in a centre of tetrahedral symmetry $T_d$.

## Step 1. Modes of $n$ equivalent bonds

Let $q_i$ be the elongation of bond $i$. Suppose that every pair of bonds has the same coupling:

$$V=\frac{k}{2}\sum_i q_i^2+k'\sum_{i<j}q_iq_j .$$

For equal masses $m$, insert $q_i=u_i\cos\omega t$ into Newton's equation. With $S=\sum_j u_j$,

$$m\omega^2u_i=(k-k')\,u_i+k'S .$$

**Predict:** which patterns $u_i$ solve this at once?

If all $u_i$ are equal, then $S=nu_i$. If the amplitudes sum to zero, the last term vanishes. Hence

$$m\omega^2=k+(n-1)k'\quad\text{(once)},\qquad m\omega^2=k-k'\quad(n-1\text{ times}).$$

These are $n$ independent patterns, so the list is complete. For two bonds, the in-phase mode has $m\omega_s^2=k+k'$ and the out-of-phase mode has $m\omega_a^2=k-k'$.

## Step 2. Which line is which?

The mirror exchanges $q_1$ and $q_2$. The in-phase mode is therefore even ($A'$) and the out-of-phase mode is odd ($A''$).

**Predict:** along which direction does each mode's dipole oscillate?

Stretching bond 1 changes the dipole by $\mathbf d_\perp+d_b\hat{\mathbf b}$ per unit elongation. For bond 2 the mirror gives $\mathbf d_\perp-d_b\hat{\mathbf b}$. The total change is

$$\Delta\boldsymbol\mu=\mathbf d_\perp(q_1+q_2)+d_b\hat{\mathbf b}\,(q_1-q_2).$$

The $A'$ mode thus absorbs light polarised perpendicular to $b$, and the $A''$ mode absorbs light polarised along $b$. Both are infrared active if $\mathbf d_\perp$ and $d_b$ are nonzero, as assumed here. So $\tilde\nu_s$ = 3441.0 cm⁻¹ and $\tilde\nu_a$ = 3432.0 cm⁻¹. The in-phase mode is higher, which makes $k'$ positive.

## Step 3. The force constants

Use $\omega=2\pi c\tilde\nu$, then add and subtract the two mode equations:

$$k=2\pi^2c^2m_\mathrm{H}(\tilde\nu_s^2+\tilde\nu_a^2),\qquad k'=2\pi^2c^2m_\mathrm{H}(\tilde\nu_s^2-\tilde\nu_a^2).$$

The units are (m/s)² · kg · m⁻² = kg/s² = N/m. The values are

- $k$ = 701 N/m
- $k'$ = 1.84 N/m

## Step 4. Replace both hydrogens

**Predict:** does the DD centre have a wider or a narrower splitting than HH?

The force constants and the symmetry are unchanged, so both wavenumbers are multiplied by $\sqrt{m_\mathrm{H}/m_\mathrm{D}}$ = 0.7074. The splitting shrinks by the same factor, from 9.0 cm⁻¹ to 6.4 cm⁻¹.

## Step 5. Replace one hydrogen

The mirror symmetry of the vibrating centre is now lost, and both modes belong to the single species $A$ of $C_1$.

**Predict:** where does the remaining O–H line fall?

First drop the H–D coupling. Each bond then vibrates alone:

$$m_\mathrm{H}\omega^2=k,\qquad m_\mathrm{D}\omega^2=k .$$

The O–H line lies at 3436.5 cm⁻¹, between the two HH lines. The O–D line lies at 2430.9 cm⁻¹.

Now test that simplification. With the coupling restored, the determinant condition is

$$(k-m_\mathrm{H}\omega^2)(k-m_\mathrm{D}\omega^2)=k'^2,$$

with the solutions

$$\omega_\pm^2=\frac12\left[\frac{k}{m_\mathrm{H}}+\frac{k}{m_\mathrm{D}}\pm\sqrt{\left(\frac{k}{m_\mathrm{H}}-\frac{k}{m_\mathrm{D}}\right)^2+\frac{4k'^2}{m_\mathrm{H}m_\mathrm{D}}}\,\right].$$

The upper line moves up by 0.012 cm⁻¹ and the lower line moves down by 0.017 cm⁻¹. Each shift is less than a hundredth of the splitting in the corresponding HH or DD pair. To the decimal place shown below, the uncoupled values stand.

| Centre | Species | O–H lines (cm⁻¹) | O–D lines (cm⁻¹) |
|---|---|---|---|
| HH | $A'+A''$ | 3441.0, 3432.0 | none |
| HD | $2A$ | 3436.5 | 2430.9 |
| DD | $A'+A''$ | none | 2434.1, 2427.7 |

A sample containing all three centres therefore has three O–H lines, at $m_\mathrm{H}\omega^2=k+k'$, $k$ and $k-k'$. The middle one signals a mixed pair.

## Step 6. Four bonds in a tetrahedral centre

Take an idealised vacancy with four equivalent O–H bonds and symmetry $T_d$. All six pairs are equivalent, so Step 1 applies with $n=4$.

**Predict:** how many of its stretch levels absorb infrared light?

The numbers of bonds left in place by $E$, $C_3$, $C_2$, $S_4$ and $\sigma_d$ are 4, 1, 0, 0 and 2. This representation reduces to $A_1+T_2$. The in-phase $A_1$ mode has $m_\mathrm{H}\omega^2=k+3k'$, and the threefold $T_2$ mode has $k-k'$. The dipole components transform as $T_2$, so $A_1$ is Raman active but infrared forbidden, while $T_2$ is infrared allowed.

For mixed centres, drop the H–D coupling and apply Step 1 to the H atoms alone:

| Centre | Symmetry | All stretches | $m_\mathrm{H}\omega^2$ of O–H stretches |
|---|---|---|---|
| H₃D | $C_{3v}$ | $2A_1+E$ | $k+2k'$ ($A_1$), $k-k'$ ($E$) |
| H₂D₂ | $C_{2v}$ | $2A_1+B_1+B_2$ | $k+k'$ ($A_1$), $k-k'$ ($B_1$) |
| HD₃ | $C_{3v}$ | $2A_1+E$ | $k$ ($A_1$) |

Here $B_1$ labels the out-of-phase motion of the H pair, and $B_2$ that of the D pair. The dipole components span $A_1+E$ in $C_{3v}$ and $A_1+B_1+B_2$ in $C_{2v}$. Every stretch in the table is therefore infrared allowed. Counting each degenerate pair once, the mixed centres add $3+4+3=10$ infrared modes to the $T_2$ modes of H₄ and D₄.

**Predict:** do ten modes mean ten new line positions?

They do not. In the $E$ and $B_1$ O–H modes the H amplitudes sum to zero, so they exert no net coupling force on any D atom. These modes stay at $k-k'$ even with H–D coupling, where they coincide with the $T_2$ line of H₄. For nonzero $k'$, the new O–H positions in the uncoupled limit are $k+2k'$, $k+k'$ and $k$. The O–D stretches repeat this pattern with $m_\mathrm{D}$ in place of $m_\mathrm{H}$.